# Position and Variance of the Differentiated Marcus-Hush-Chidsey Reduction Rate: a numerical check

```python
"""
Result under test: for the wide-band Marcus-Hush-Chidsey reduction rate
    k(x) = k_max * integral f(e) G(e + x - lam) de,
the derivative dk/dx is a single symmetric peak at x = lam with variance
    2 lam kT + (pi kT)^2 / 3.
x   : driving force for reduction, eV (minus e times potential from formal)
e   : electron energy from the Fermi level, eV;  f : Fermi function
G   : normalised Gaussian of variance 2 lam kT;  lam : reorganisation energy
Rates inside the functions are in units of k_max. Energies are in eV.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import simpson
from scipy.optimize import brentq
from scipy.special import expit, erfc

K_B = const.k / const.e
HBAR = const.hbar / const.e


def gaussian(v, variance):
    return np.exp(-v**2 / (2 * variance)) / np.sqrt(2 * np.pi * variance)


def integrate(y, grid):
    return np.sum((y[..., 1:] + y[..., :-1]) * np.diff(grid) / 2, axis=-1)


def reduction_rate(x, lam, kT, slope=0.0, tilt=0.0):
    """Rate by quadrature; slope and tilt describe energy-dependent coupling."""
    x = np.asarray(x, dtype=float)[..., None]
    s = np.sqrt(2 * lam * kT)
    v = np.linspace(-14 * s, 14 * s, 2801)
    energy = v + lam - x
    y = expit(-energy / kT) * gaussian(v, s**2)
    if slope != 0.0:
        y = y * np.exp(slope * (energy + tilt * x))
    return integrate(y, v)


def oxidation_rate(x, lam, kT):
    """Reverse rate from its own definition: empty metal states, gap lam+x+e."""
    s = np.sqrt(2 * lam * kT)
    v = np.linspace(-14 * s, 14 * s, 2801)
    energy = v - lam - x
    return integrate(expit(energy / kT) * gaussian(v, s**2), v)


def rate_derivative(x, lam, kT, **coupling):
    """Five-point finite difference of the rate."""
    x = np.asarray(x, dtype=float)
    h = 2e-3
    k = lambda y: reduction_rate(y, lam, kT, **coupling)
    return (-k(x + 2*h) + 8*k(x + h) - 8*k(x - h) + k(x - 2*h)) / (12 * h)


def peak_position(rate, low, high):
    """Driving force at which the second difference of the rate vanishes."""
    h = 2e-3
    return brentq(lambda x: float(rate(x + h) - 2*rate(x) + rate(x - h)) / h**2,
                  low, high)


def peak_moments(lam, kT):
    span = 9 * np.sqrt(2 * lam * kT) + 40 * kT
    x = np.linspace(lam - span, lam + span, 1201)
    p = rate_derivative(x, lam, kT)
    area = integrate(p, x)
    mean = integrate(x * p, x) / area
    var = integrate((x - mean)**2 * p, x) / area
    fourth = integrate((x - mean)**4 * p, x) / area
    return x, p, area, mean, var, fourth / var**2 - 3


def variance_formula(lam, kT):
    return 2 * lam * kT + (np.pi * kT)**2 / 3


# ---- general tests, including a case where the thermal term dominates
for lam_test, T_test in [(0.85, 298.15), (0.30, 350.0), (0.05, 600.0)]:
    kT_test = K_B * T_test
    x, p, area, mean, var, _ = peak_moments(lam_test, kT_test)
    assert abs(area - 1) < 1e-7
    assert abs(mean - lam_test) < 1e-7
    assert abs(var / variance_formula(lam_test, kT_test) - 1) < 1e-5
    assert np.max(np.abs(p - p[::-1])) < 1e-8
    visible = p > 1e-7 * p.max()
    assert np.all(np.diff(p[visible & (x <= lam_test)]) > 0)
    assert np.all(np.diff(p[visible & (x >= lam_test)]) < 0)
    # finite-difference derivative against the thermal convolution
    e = np.linspace(-40 * kT_test, 40 * kT_test, 2001)
    thermal = 1 / (4 * kT_test * np.cosh(e / (2 * kT_test))**2)
    xs = lam_test + np.array([-0.2, -0.05, 0.0, 0.1])
    conv = integrate(thermal * gaussian(e + xs[:, None] - lam_test,
                                       2 * lam_test * kT_test), e)
    assert np.allclose(conv, rate_derivative(xs, lam_test, kT_test),
                       rtol=1e-4, atol=1e-7)

# thermal variance: direct integral, alternating series and closed form
direct = 2 * mp.quad(lambda y: y**2 / (4 * mp.cosh(y / 2)**2), [0, 5, 20, 80])
series = 4 * mp.nsum(lambda n: (-1)**(int(n) + 1) / n**2, [1, mp.inf])
assert abs(direct - mp.pi**2 / 3) < 1e-10
assert abs(series - direct) < 1e-8

# ---- worked example: rough values for a tethered redox monolayer in water
lam, T, k_max = 0.85, 298.15, 3.0e4
kT = K_B * T
x, p, area, mean, var, excess = peak_moments(lam, kT)
sigma = np.sqrt(var)
rate = lambda y: reduction_rate(y, lam, kT)
peak = peak_position(rate, lam - 0.15, lam + 0.15)
assert abs(peak - lam) < 1e-7
assert abs(float(rate(lam)) - 0.5) < 1e-9
height = float(rate_derivative(lam, lam, kT))
half_width = brentq(lambda u: float(rate_derivative(lam + u, lam, kT))
                    - height / 2, 0.01, 0.6)

# Boltzmann variance of the gap between the two parabolas
q = np.linspace(-2, 2, 8001)
boltz = np.exp(-lam * q**2 / kT)
boltz /= integrate(boltz, q)
gap = lam * (1 - 2 * q)
gap_mean = integrate(gap * boltz, q)
gap_var = integrate((gap - gap_mean)**2 * boltz, q)
assert abs(gap_mean - lam) < 1e-9 and abs(gap_var - 2 * lam * kT) < 1e-9

# detailed balance between independently integrated directions
for drive in (0.1, 0.3):
    ox = oxidation_rate(drive, lam, kT)
    assert abs(ox / (np.exp(-drive / kT) * float(rate(drive))) - 1) < 1e-6

lam_naive = var / (2 * kT)
lam_back = (var - (np.pi * kT)**2 / 3) / (2 * kT)
assert abs(lam_back - lam) < 1e-4

# limited potential window, and recovery from the lower half of the peak
x_end = 1.0
xw = np.linspace(0, x_end, 1001)
pw = rate_derivative(xw, lam, kT)
window_area = integrate(pw, xw)
window_mean = integrate(xw * pw, xw) / window_area
window_var = integrate((xw - window_mean)**2 * pw, xw) / window_area
xh = np.linspace(0, lam, 1001)
ph = rate_derivative(xh, lam, kT)
half_var = integrate((xh - lam)**2 * ph, xh) / integrate(ph, xh)
assert abs(half_var / variance_formula(lam, kT) - 1) < 0.01

# ---- neglected effect: tunnelling, with the two-band exponent linearised
# The slope at the Fermi level is held constant. The full exponent is curved,
# which changes both peak shifts noticeably; the near-cancellation for the
# tilted barrier belongs to the linear model, not to the two-band barrier.
thickness, beta0, band_gap, offset = 2.0, 10.0, 8.0, 0.5
log_coupling = lambda e: -thickness * beta0 * np.sqrt(1 - (2*e / band_gap)**2)
a = (thickness * beta0 * 4 * offset / band_gap**2
     / np.sqrt(1 - (2 * offset / band_gap)**2))
a_numeric = (log_coupling(offset + 1e-4) - log_coupling(offset - 1e-4)) / 2e-4
assert abs(a / a_numeric - 1) < 1e-6


def coupling_shift(slope, tilt):
    k = lambda y: reduction_rate(y, lam, kT, slope=slope, tilt=tilt)
    return peak_position(k, lam - 0.15, lam + 0.15) - lam


small = 0.01
small_fixed = coupling_shift(small, 0.0)
small_tilted = coupling_shift(small, 0.5)
assert 0.9 < small_fixed / (-small * var) < 1.1
assert abs(small_tilted) < 0.1 * abs(small_fixed)
shift_fixed = coupling_shift(a, 0.0)
shift_tilted = coupling_shift(a, 0.5)
tilted = lambda y: float(rate_derivative(y, lam, kT, slope=a, tilt=0.5))
wing_ratio = tilted(lam + sigma) / tilted(lam - sigma)
far_wing = tilted(lam + 3 * sigma) / tilted(lam + shift_tilted)

# ---- neglected effect: part of the potential falls beyond the redox group
eps_r, c_solution = 2.3, 20.0
c_film = const.epsilon_0 * eps_r / (thickness * 1e-9) * 100  # uF/cm2
share = c_solution / (c_solution + c_film)
peak_share = peak_position(lambda y: rate(share * y), lam - 0.1, lam + 0.2)
assert abs(peak_share - lam / share) < 1e-6

# ---- neglected effect: ohmic drop at the peak
coverage, resistance = 5e-12, 1.0  # mol/cm2, ohm cm2
faraday = const.e * const.N_A
current = faraday * coverage * k_max * float(rate(lam))  # A/cm2
ohmic = current * resistance

# ---- neglected effect: spread of formal potentials
spread = 0.03
nodes, weights = np.polynomial.hermite_e.hermegauss(15)
weights = weights / weights.sum()
p_spread = sum(w * rate_derivative(x + spread * n, lam, kT)
               for n, w in zip(nodes, weights))
var_spread = integrate((x - lam)**2 * p_spread, x) / integrate(p_spread, x)
assert abs(var_spread - var - spread**2) < 1e-6

# ---- neglected effect: quantum inner vibration, by displaced oscillators
lam_in, quantum = 0.10, 0.04
size = 80
n = np.arange(size)
ladder = np.diag(np.sqrt(n[1:]), 1)
g = np.sqrt(lam_in * quantum)
final = np.diag(quantum * n) + g * (ladder + ladder.T) + lam_in * np.eye(size)
levels, vectors = np.linalg.eigh(final)
population = np.exp(-quantum * n / kT)
population /= population.sum()
strength = population[:, None] * vectors**2
absorbed = levels[None, :] - quantum * n[:, None]
mode_mean = np.sum(strength * absorbed)
mode_var = np.sum(strength * (absorbed - mode_mean)**2)
assert abs(mode_mean - lam_in) < 1e-8
assert abs(mode_var - lam_in * quantum / np.tanh(quantum / (2*kT))) < 1e-8
extra_quantum = mode_var - 2 * lam_in * kT

# ---- neglected effect: finite depth of the occupied band
depth = 5.0


def finite_band_rate(drive):
    e = np.linspace(-depth, 2.0, 20001)
    return simpson(expit(-e/kT) * gaussian(e + drive - lam, 2*lam*kT), x=e)


band_half = finite_band_rate(lam + depth)
band_far = finite_band_rate(lam + depth + 2.0)
assert abs(finite_band_rate(lam) - 0.5) < 1e-6
assert abs(band_half - 0.5) < 1e-5 and band_far < 1e-10
lost = 0.5 * erfc((depth + lam - 2*lam) / np.sqrt(4 * lam * kT))

# ---- printed results
print(f"Reorganisation energy: {lam:.2f} eV")
print(f"Temperature: {T:.2f} K; kT: {kT:.6f} eV")
print(f"Plateau rate k_max: {k_max:.1e} 1/s")
print(f"Level width hbar*k_max: {HBAR * k_max:.2e} eV")
print(f"Peak position: {peak:.5f} eV")
print(f"Mean of peak: {mean:.5f} eV; area: {area:.6f}")
print(f"Medium variance 2 lam kT: {2 * lam * kT:.6f} eV^2")
print(f"Thermal variance (pi kT)^2/3: {(np.pi * kT)**2 / 3:.6f} eV^2")
print(f"Variance by formula: {variance_formula(lam, kT):.6f} eV^2")
print(f"Variance from differentiated rate: {var:.6f} eV^2")
print(f"Standard deviation: {sigma:.4f} eV")
print(f"Full width at half maximum: {2 * half_width:.4f} eV")
print(f"Same width for a Gaussian: {np.sqrt(8*np.log(2))*sigma:.4f} eV")
print(f"Excess kurtosis: {excess:.5f}")
print(f"Peak height of P: {height:.4f} 1/eV")
print(f"Peak slope of rate: {height * k_max:.3e} 1/s per eV")
print(f"lambda if thermal term is forgotten: {lam_naive:.4f} eV")
print(f"lambda with thermal term: {lam_back:.4f} eV")
for drive in (0.0, 0.4, 0.85, 1.3):
    print(f"x={drive:.2f} eV: k={k_max * float(rate(drive)):.4e} 1/s, "
          f"P={float(rate_derivative(drive, lam, kT)):.4e} 1/eV")
print(f"Window 0 to {x_end:.2f} eV, area: {window_area:.4f}")
print(f"Window mean: {window_mean:.4f} eV")
print(f"Window variance: {window_var:.6f} eV^2")
print(f"Variance from lower half (0 to lambda): {half_var:.6f} eV^2")
print(f"Film: {thickness:.1f} nm, beta0 {beta0:.1f} 1/nm")
print(f"Film gap {band_gap:.1f} eV, Fermi above midgap {offset:.1f} eV")
print(f"Tunnelling slope a: {a:.4f} 1/eV")
print(f"Small-slope shift/(-a var), fixed: {small_fixed/(-small*var):.4f}")
print(f"Small-slope shift/(-a var), tilted: {small_tilted/(-small*var):.4f}")
print(f"Peak shift, constant slope, fixed barrier: {shift_fixed:.4f} eV")
print(f"Peak shift, constant slope, tilted barrier: {shift_tilted:.4f} eV")
print(f"Tilted: P(lam+sigma)/P(lam-sigma): {wing_ratio:.4f}")
print(f"Tilted: P(lam+3 sigma)/P(peak): {far_wing:.4f}")
print(f"Film relative permittivity: {eps_r:.1f}")
print(f"Film capacitance: {c_film:.3f} uF/cm2")
print(f"Solution-side capacitance: {c_solution:.1f} uF/cm2")
print(f"Share of potential acting: {share:.4f}")
print(f"Apparent peak with this share: {peak_share:.4f} eV")
print(f"Apparent variance with this share: {var / share**2:.6f} eV^2")
print(f"Coverage: {coverage:.1e} mol/cm2; R: {resistance:.1f} ohm cm2")
print(f"Current at peak: {1e3 * current:.3f} mA/cm2")
print(f"Ohmic drop at peak: {1e3 * ohmic:.3f} mV")
print(f"Formal-potential spread: {spread:.3f} eV")
print(f"Variance added by spread: {var_spread - var:.6f} eV^2")
print(f"Inner mode: lambda_i {lam_in:.2f} eV, quantum {quantum:.3f} eV")
print(f"Variance added by quantum motion: {extra_quantum:.6f} eV^2")
print(f"Band depth: {depth:.1f} eV")
print(f"Rate fraction lost at x=2 lambda: {lost:.1e}")
print(f"Finite band, k/k_max at lam+depth: {band_half:.4f}")
print(f"Finite band, k/k_max 2 eV further: {band_far:.1e}")
print("ALL CHECKS PASSED")
```

Printed output:

```
Reorganisation energy: 0.85 eV
Temperature: 298.15 K; kT: 0.025693 eV
Plateau rate k_max: 3.0e+04 1/s
Level width hbar*k_max: 1.97e-11 eV
Peak position: 0.85000 eV
Mean of peak: 0.85000 eV; area: 1.000000
Medium variance 2 lam kT: 0.043677 eV^2
Thermal variance (pi kT)^2/3: 0.002172 eV^2
Variance by formula: 0.045849 eV^2
Variance from differentiated rate: 0.045849 eV^2
Standard deviation: 0.2141 eV
Full width at half maximum: 0.5040 eV
Same width for a Gaussian: 0.5042 eV
Excess kurtosis: 0.00269
Peak height of P: 1.8637 1/eV
Peak slope of rate: 5.591e+04 1/s per eV
lambda if thermal term is forgotten: 0.8923 eV
lambda with thermal term: 0.8500 eV
x=0.00 eV: k=1.1073e+00 1/s, P=7.1832e-04 1/eV
x=0.40 eV: k=5.3426e+02 1/s, P=2.0463e-01 1/eV
x=0.85 eV: k=1.5000e+04 1/s, P=1.8637e+00 1/eV
x=1.30 eV: k=2.9466e+04 1/s, P=2.0463e-01 1/eV
Window 0 to 1.00 eV, area: 0.7582
Window mean: 0.7619 eV
Window variance: 0.024827 eV^2
Variance from lower half (0 to lambda): 0.045793 eV^2
Film: 2.0 nm, beta0 10.0 1/nm
Film gap 8.0 eV, Fermi above midgap 0.5 eV
Tunnelling slope a: 0.6299 1/eV
Small-slope shift/(-a var), fixed: 1.0422
Small-slope shift/(-a var), tilted: 0.0454
Peak shift, constant slope, fixed barrier: -0.0261 eV
Peak shift, constant slope, tilted barrier: -0.0002 eV
Tilted: P(lam+sigma)/P(lam-sigma): 0.9434
Tilted: P(lam+3 sigma)/P(peak): -0.1359
Film relative permittivity: 2.3
Film capacitance: 1.018 uF/cm2
Solution-side capacitance: 20.0 uF/cm2
Share of potential acting: 0.9516
Apparent peak with this share: 0.8933 eV
Apparent variance with this share: 0.050636 eV^2
Coverage: 5.0e-12 mol/cm2; R: 1.0 ohm cm2
Current at peak: 7.236 mA/cm2
Ohmic drop at peak: 7.236 mV
Formal-potential spread: 0.030 eV
Variance added by spread: 0.000900 eV^2
Inner mode: lambda_i 0.10 eV, quantum 0.040 eV
Variance added by quantum motion: 0.000998 eV^2
Band depth: 5.0 eV
Rate fraction lost at x=2 lambda: 4.8e-88
Finite band, k/k_max at lam+depth: 0.5000
Finite band, k/k_max 2 eV further: 5.4e-22
ALL CHECKS PASSED
```
